# Steady-state Townsend coefficient from hydrodynamic transport coefficients

**Question.** Electrons drift through a weakly ionised gas in a uniform field. Their bulk continuity equation, truncated at second order in the density gradient, contains the net production frequency $R$, the bulk drift velocity $W_B$ and the bulk longitudinal diffusion coefficient $D_L$. Find the steady-state Townsend coefficient $\alpha$, justify the choice of root, obtain the limit of weak production, and evaluate the result for a model of CO₂ at 400 Td.

## Premises and conventions

1. The gas density $N$ and the electric field $E$ are uniform and constant. The $z$ axis points along the electron drift, opposite to the field vector. The electron density $n(z,t)$ does not depend on $x$ or $y$.
2. Electrons do not interact with one another and do not alter the gas or the field, so the equations are linear in $n$.
3. Electron number obeys
$$\frac{\partial n}{\partial t}+\frac{\partial \Gamma}{\partial z}=S,$$
where $\Gamma$ is the flux along $z$ and $S$ is ionisation minus attachment, per unit volume and time.
4. The regime is hydrodynamic: $\Gamma$ and $S$ depend on position and time through $n$ and its gradients, with constant coefficients. Terms up to second order in the continuity equation are kept:
$$\Gamma=W_F\,n-D_F\frac{\partial n}{\partial z},\qquad S=R\,n-S_1\frac{\partial n}{\partial z}+S_2\frac{\partial^2 n}{\partial z^2}.$$
5. $W_B>0$ and $D_L>0$, with both coefficients defined in part (a).
6. The electrons come from a steady plane source at $z=0$ in an unbounded gas. It emits $s$ electrons per unit area and time, and the truncated equation is applied at all $z$, with $s\,\delta(z)$ added to its right-hand side.

## (a) The bulk continuity equation

Inserting premise 4 into premise 3 and collecting equal derivatives gives, away from the source,
$$\frac{\partial n}{\partial t}=R\,n-W_B\frac{\partial n}{\partial z}+D_L\frac{\partial^2 n}{\partial z^2},\qquad W_B=W_F+S_1,\quad D_L=D_F+S_2. \tag{1}$$

To identify the coefficients, consider a localised swarm without a source, whose density vanishes rapidly at large $|z|$. Multiply (1) by $1$, $z$ and $z^2$ and integrate by parts. With $M=\int n\,dz$ and averages weighted by $n$,
$$\frac{dM}{dt}=RM,$$
$$\frac{d}{dt}\big(M\langle z\rangle\big)=RM\langle z\rangle+W_BM,$$
$$\frac{d}{dt}\big(M\langle z^2\rangle\big)=RM\langle z^2\rangle+2W_BM\langle z\rangle+2D_LM.$$
Using the first equation to remove $dM/dt$ from the other two,
$$\frac{d\langle z\rangle}{dt}=W_B,\qquad \frac{d}{dt}\big(\langle z^2\rangle-\langle z\rangle^2\big)=2D_L.$$
Thus $W_B$ is the velocity of the swarm's centre of mass, and $D_L$ is half the growth rate of its variance.

## (b) Exponential steady solutions

Set $\partial n/\partial t=0$ and try $n=A\,e^{\alpha z}$ with $A\neq0$. Each $z$ derivative contributes a factor $\alpha$, so (1) becomes
$$R=\alpha W_B-\alpha^2D_L. \tag{2}$$
This is the quadratic $D_L\alpha^2-W_B\alpha+R=0$, with roots
$$\alpha_\pm=\frac{W_B}{2D_L}\pm\sqrt{\left(\frac{W_B}{2D_L}\right)^2-\frac{R}{D_L}}. \tag{3}$$

The exponent is also the net number of electrons produced per unit length per electron transported. For this solution $\Gamma=(W_F-\alpha D_F)\,n$, which is proportional to $e^{\alpha z}$. The steady form of premise 3 then reads
$$S=\frac{d\Gamma}{dz}=\alpha\Gamma,$$
so $\alpha=S/\Gamma$ whenever $\Gamma\neq0$. This is the Townsend coefficient, net of attachment.

## (c) Which root describes the avalanche

**Response to a pulse.** Let one electron per unit area be released at $z=0$, $t=0$. Write $n=e^{Rt}g(y,t)$ with $y=z-W_Bt$. Then
$$\frac{\partial n}{\partial t}=e^{Rt}\left(Rg+\frac{\partial g}{\partial t}-W_B\frac{\partial g}{\partial y}\right),\qquad \frac{\partial n}{\partial z}=e^{Rt}\frac{\partial g}{\partial y}.$$
Equation (1) reduces to the diffusion equation $\partial g/\partial t=D_L\,\partial^2g/\partial y^2$. Its solution for a unit pulse is the normalised Gaussian of variance $2D_Lt$, hence
$$G(z,t)=\frac{1}{\sqrt{4\pi D_Lt}}\exp\!\left[Rt-\frac{(z-W_Bt)^2}{4D_Lt}\right].$$

**Steady source.** By linearity, a source that has been on for a time $t$ produces the density $s\int_0^tG(z,t')\,dt'$. Expanding the square in the exponent gives
$$Rt'-\frac{(z-W_Bt')^2}{4D_Lt'}=\frac{W_Bz}{2D_L}-at'-\frac{b}{t'},\qquad a=\frac{W_B^2}{4D_L}-R,\quad b=\frac{z^2}{4D_L}.$$
At large $t'$ the integrand behaves as $t'^{-1/2}e^{-at'}$ times a constant. The density therefore tends to a finite steady value if and only if $a>0$, that is,
$$W_B^2>4RD_L. \tag{4}$$
Under this condition the two roots in (3) are real and distinct.

**The integral.** For $z\neq0$ we have $b>0$. Substituting $t'=u^2$ and completing the square,
$$\int_0^\infty\frac{e^{-at'-b/t'}}{\sqrt{t'}}\,dt'=2e^{-2\sqrt{ab}}K,\qquad K=\int_0^\infty e^{-w(u)^2}du,\quad w(u)=\sqrt a\,u-\frac{\sqrt b}{u}.$$
The substitution $u=\sqrt{b/a}/v$ changes $w$ to $-w$ and gives
$$K=\int_0^\infty\frac{\sqrt b}{\sqrt a\,v^2}\,e^{-w(v)^2}dv.$$
Averaging the two forms of $K$, and noting that $dw/dv=\sqrt a+\sqrt b/v^2$ while $w$ runs from $-\infty$ to $\infty$,
$$K=\frac{1}{2\sqrt a}\int_{-\infty}^{\infty}e^{-w^2}dw=\frac{\sqrt\pi}{2\sqrt a}.$$
The integral is therefore $\sqrt{\pi/a}\;e^{-2\sqrt{ab}}$.

**Steady density.** Restoring the prefactors, with $2\sqrt{aD_L}=\sqrt{W_B^2-4RD_L}$ and $2\sqrt{ab}=|z|\sqrt{a/D_L}$,
$$n(z)=\frac{s}{\sqrt{W_B^2-4RD_L}}\exp\!\left[\frac{W_Bz}{2D_L}-|z|\sqrt{\left(\frac{W_B}{2D_L}\right)^2-\frac{R}{D_L}}\,\right]. \tag{5}$$

For $z>0$ the exponent is $\alpha_-z$, and for $z<0$ it is $\alpha_+z$. The root $\alpha_+$ is positive, so it describes the decay of the density upstream of the source. The avalanche downstream has the lower root:
$$\boxed{\;\alpha=\frac{W_B}{2D_L}-\sqrt{\left(\frac{W_B}{2D_L}\right)^2-\frac{R}{D_L}}\;} \tag{6}$$

## (d) Weak production

Multiply and divide (6) by the sum of its two terms. The numerator becomes $R/D_L$, so
$$\alpha=\frac{2R}{W_B+\sqrt{W_B^2-4RD_L}}=\frac{R}{W_B}\,\frac{2}{1+\sqrt{1-4\varepsilon}},\qquad \varepsilon=\frac{RD_L}{W_B^2}. \tag{7}$$
The denominator is positive, so $\alpha$ has the sign of $R$. Expanding the square root for small $|\varepsilon|$,
$$\alpha=\frac{R}{W_B}\left(1+\varepsilon+2\varepsilon^2+\dots\right),$$
and therefore $\alpha\to R/W_B$ when $|R|D_L\ll W_B^2$.

The sign of the correction follows from (2), written as $\alpha=R/W_B+\alpha^2D_L/W_B$. For $R\neq0$ the last term is positive, so $\alpha$ exceeds $R/W_B$.

## (e) Illustration: a model of CO₂ at 400 Td

The gas is ideal, at pressure $p=$ 100 Pa and temperature $T=$ 300 K. The reduced field is $E/N=$ 400 Td, with $1\ \mathrm{Td}=10^{-21}\ \mathrm{V\,m^2}$. The three transport inputs are assumed parameters of the model, so the results below belong to the model:

- bulk drift velocity $W_B=$ 3 × 10⁵ m/s (assumed);
- net production rate coefficient $k=R/N=$ 10⁻¹⁵ m³/s (assumed);
- reduced diffusion coefficient $ND_L=$ 3 × 10²⁴ m⁻¹ s⁻¹ (assumed).

**Gas density and field.** The ideal gas law gives $N=p/(k_BT)=$ 2.41 × 10²² m⁻³. The field strength is $E=(E/N)\,N=$ 96.6 V/cm.

**Coefficients at this density.**
$$R=kN,\qquad D_L=\frac{ND_L}{N}.$$
These give $R=$ 2.41 × 10⁷ s⁻¹ and $D_L=$ 124 m²/s.

**Existence of the steady state.** The parameter in (7) is $\varepsilon=$ 0.0333. It is below $1/4$, so condition (4) is met.

**Townsend coefficient.** Equation (6) gives

$\alpha=$ **83.4 m⁻¹**, or $\alpha/N=$ 3.45 × 10⁻²¹ m².

The weak-production formula gives $R/W_B=$ 80.5 m⁻¹. The ratio of the full result to this value is 1.036.

**Check by substitution in (2).** The drift term is $\alpha W_B=$ 2.501 × 10⁷ s⁻¹ and the diffusion term is $\alpha^2D_L=$ 8.634 × 10⁵ s⁻¹. Their difference is 2.414 × 10⁷ s⁻¹, which equals $R$.

**Growth of the avalanche.** Between two planes downstream of the source, a distance $d=$ 20 mm apart, the density and the flux both grow by the factor $e^{\alpha d}=$ 5.30. Using $R/W_B$ in place of $\alpha$ would give 5.00. Upstream of the source the density falls by a factor $e$ over the length $1/\alpha_+=$ 0.429 mm.